# Exchange and Gap Narrowing in Electron Gases with Ellipsoidal Valleys: verification in Python

```python
"""Exchange in a gas of electrons filling nu equal ellipsoidal valleys.
Result under test, energy per electron at zero temperature:
  e_x = -(3 C/(4 pi)) (3 pi^2 n)^(1/3) nu^(-1/3) Phi(rho)
  Phi = rho^(1/6) arcsin(sqrt(1-rho))/sqrt(1-rho),  rho = mt/ml
C = e^2/(4 pi eps0 eps) in meV nm; n = total density in nm^-3;
mt, ml = transverse, longitudinal mass in free-electron masses.
Only intravalley exchange, constant eps and unit Bloch overlap enter e_x.
Independent road: the self-energy at k is -C/(2 pi^2) times the integral,
over all directions, of the distance from k to the ellipsoid surface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e12  # meV nm


def phi_closed(rho):
    if abs(rho - 1) < 1e-10:
        return 1.0
    if rho < 1:
        x = np.sqrt(1 - rho)
        return rho**(1 / 6) * np.arcsin(x) / x
    x = np.sqrt(rho - 1)
    return rho**(1 / 6) * np.arcsinh(x) / x


def fermi_k(n, nu):
    return (3 * np.pi**2 * n / nu)**(1 / 3)


def energy_formula(n, nu, mt, ml, C):
    k_one_valley = (3 * np.pi**2 * n)**(1 / 3)
    return (-3 * C / (4 * np.pi) * k_one_valley * nu**(-1 / 3)
            * phi_closed(mt / ml))


def semi_axes(n_valley, mt, ml):
    """Equal-energy ellipsoid holding n_valley electrons, two spins."""
    scale = (3 * np.pi**2 * n_valley / (mt * np.sqrt(ml)))**(1 / 3)
    return scale * np.sqrt(mt), scale * np.sqrt(ml)


def direction_grid(n_u, n_az):
    u, wu = np.polynomial.legendre.leggauss(n_u)
    az = (np.arange(n_az) + 0.5) * np.pi / n_az
    st = np.sqrt(1 - u**2)[:, None]
    weight = wu[:, None] * np.full((1, n_az), 2 * np.pi / n_az)
    return st * np.cos(az), st, u[:, None], weight


COARSE = direction_grid(120, 48)
FINE = direction_grid(300, 200)


def sigma_direct(s, c, axes, C, grid):
    """Self-energy at k = (Kt s sqrt(1-c^2), 0, Kl s c), unscaled space."""
    Kt, Kl = axes
    nx, st, nz, weight = grid
    kx, kz = Kt * s * np.sqrt(1 - c**2), Kl * s * c
    A = st**2 / Kt**2 + nz**2 / Kl**2
    B = kx * nx / Kt**2 + kz * nz / Kl**2
    root = np.sqrt(np.maximum(B**2 + A * (1 - s**2), 0))
    distance = (root - B) / A
    return -C / (2 * np.pi**2) * np.sum(weight * distance)


def unit_gauss(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def energy_direct(n, nu, mt, ml, C):
    """Half of the self-energy averaged over the occupied pocket."""
    axes = semi_axes(n / nu, mt, ml)
    x, w = unit_gauss(24)
    total = 0.0
    for s, ws in zip(x, w):
        for c, wc in zip(x, w):
            total += ws * wc * 3 * s**2 * sigma_direct(s, c, axes, C, COARSE)
    return total / 2


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b)


# Angular average against the closed factor, and its maximum at rho = 1
for rho in (0.01, 0.05, 0.2, 0.7, 0.98, 1.0, 1.02, 3.0, 20.0):
    at, al = rho**(1 / 3), rho**(-2 / 3)
    average = quad(lambda u: 1 / (at * (1 - u**2) + al * u**2), 0, 1)[0]
    close(phi_closed(rho), average, 1e-8)
    assert average <= 1 + 1e-10
    if rho != 1.0:
        assert average < 1

# Rounded material inputs: valleys, mt, ml, relative permittivity
nu, mt, ml, eps = 6, 0.19, 0.92, 12.0
C = COULOMB / eps
rho = mt / ml
phi = phi_closed(rho)
n_high = 0.1  # nm^-3, equal to 1e20 cm^-3

# Energy: prolate and oblate pockets, and several valley numbers
# Tolerance 1e-3 covers the near-kinks of the surface distance
for valleys, a, b in ((1, 1.0, 1.0), (1, 0.08, 1.6), (4, 0.08, 1.6),
                      (3, 0.9, 0.3)):
    close(energy_direct(n_high, valleys, a, b, C),
          energy_formula(n_high, valleys, a, b, C), 1e-3)
e_direct = energy_direct(n_high, nu, mt, ml, C)
e_high = energy_formula(n_high, nu, mt, ml, C)
close(e_direct, e_high, 1e-3)

# Self-energy at centre, tip, equator, and averaged over the surface
kF = fermi_k(n_high, nu)
unit = -C * kF / np.pi
axes = semi_axes(n_high / nu, mt, ml)
split = rho**(-2 / 3) - rho**(1 / 3)
tip = unit * np.log(1 / rho) / split
equator = unit * 2 * (rho**-0.5 - 1) / split
bottom = 2 * unit * phi
mu_x = unit * phi
close(sigma_direct(0.0, 0.0, axes, C, FINE), bottom, 1e-3)
close(sigma_direct(1.0, 1.0, axes, C, FINE), tip, 1e-3)
close(sigma_direct(1.0, 0.0, axes, C, FINE), equator, 1e-3)
x, w = unit_gauss(20)
surface_mean = sum(wc * sigma_direct(1.0, c, axes, C, FINE)
                   for c, wc in zip(x, w))
close(surface_mean, mu_x, 1e-3)
h = 1e-3
n_up, n_down = n_high * (1 + h), n_high * (1 - h)
derivative = (n_up * energy_direct(n_up, nu, mt, ml, C)
              - n_down * energy_direct(n_down, nu, mt, ml, C)) / (n_up - n_down)
close(derivative, surface_mean, 2e-3)

# Intervalley estimate: unit overlap, same eps, one image per valley.
# Each perpendicular valley has two equally near images; one is counted.
# In silicon the overlap between opposite valley centres vanishes by
# symmetry at the nearest image, so the opposite-valley term is an
# artefact of unit overlap and not a physical size.
lattice_nm, valley_position = 0.54, 0.85
rng = np.random.default_rng(7)


def pocket_points(axis, count=200000):
    v = rng.normal(size=(count, 3))
    v *= (rng.random(count)**(1 / 3) / np.linalg.norm(v, axis=1))[:, None]
    lengths = np.full(3, axes[0])
    lengths[axis] = axes[1]
    return v * lengths


reciprocal = np.array([(i, j, k) for i in range(-3, 4) for j in range(-3, 4)
                       for k in range(-3, 4) if i % 2 == j % 2 == k % 2])
home = np.array([0, 0, valley_position])
home_points = pocket_points(2)
between = {"opposite": 0.0, "perpendicular": 0.0}
for axis in range(3):
    for sign in (1, -1):
        if axis == 2 and sign == 1:
            continue
        centre = np.zeros(3)
        centre[axis] = sign * valley_position
        images = centre - home + reciprocal
        nearest = images[np.argmin(np.sum(images**2, axis=1))]
        shift = nearest * 2 * np.pi / lattice_nm
        gap = shift + pocket_points(axis) - home_points
        mean_inverse = np.mean(1 / np.sum(gap**2, axis=1))
        kind = "opposite" if axis == 2 else "perpendicular"
        between[kind] -= np.pi * C * n_high / nu * mean_inverse
share = sum(between.values()) / e_high
assert 0 < share < 0.1


def fermi_energy(k, a, b):
    md = (a**2 * b)**(1 / 3)
    joule = (const.hbar * k * 1e9)**2 / (2 * md * const.m_e)
    return joule / const.e * 1e3


print("Silicon, rounded inputs: valleys", nu)
print(f"mt = {mt:.2f}, ml = {ml:.2f} (free-electron masses)")
print(f"relative permittivity = {eps:.1f}")
print(f"C = e^2/(4 pi eps0 eps) = {C:.2f} meV nm")
print(f"rho = mt/ml = {rho:.4f}")
print(f"density-of-states mass per valley = {(mt**2 * ml)**(1/3):.4f} m_e")
print(f"rho^(1/6) = {rho**(1/6):.4f}")
print(f"sqrt(1-rho) = {np.sqrt(1-rho):.4f}")
print(f"arcsin(sqrt(1-rho)) = {np.arcsin(np.sqrt(1-rho)):.4f} rad")
print(f"exchange factor Phi = {phi:.4f}")
print(f"valley factor nu^(-1/3) = {nu**(-1/3):.4f}")
print(f"product of both factors = {phi * nu**(-1/3):.4f}")
for n in (0.01, 0.1):
    k = fermi_k(n, nu)
    e = energy_formula(n, nu, mt, ml, C)
    EF = fermi_energy(k, mt, ml)
    print(f"Silicon at n = {n * 1e21:.0e} cm^-3:")
    print(f"  kF (geometric mean) = {k:.4f} nm^-1")
    print(f"  Fermi energy = {EF:.2f} meV")
    print(f"  exchange energy per electron = {e:.2f} meV")
    print(f"  chemical-potential shift = {4 * e / 3:.2f} meV")
    print(f"  occupied-state mean self-energy = {2 * e:.2f} meV")
    print(f"  valley-bottom shift = {8 * e / 3:.2f} meV")
    print(f"  Fermi energy plus exchange shift = {EF + 4 * e / 3:.2f} meV")
print("Checks and details for silicon at 1e20 cm^-3:")
print(f"  semi-axes Kt, Kl = {axes[0]:.4f}, {axes[1]:.4f} nm^-1")
print(f"  energy by direct quadrature = {e_direct:.3f} meV")
print(f"  energy by formula = {e_high:.3f} meV")
print(f"  surface self-energy, long-axis tip = {tip:.2f} meV")
print(f"  surface self-energy, equator = {equator:.2f} meV")
print(f"  surface mean by quadrature = {surface_mean:.2f} meV")
print(f"  d(n e_x)/dn by quadrature = {derivative:.2f} meV")
print("Intervalley estimate at unit overlap, 1e20 cm^-3, per electron:")
print(f"  lattice constant input = {lattice_nm:.2f} nm")
print(f"  valley position input = {valley_position:.2f} (2 pi/a)")
print(f"  opposite valley = {between['opposite']:.2f} meV")
print(f"  four perpendicular valleys, one image each = {between['perpendicular']:.2f} meV")
print(f"  sum / intravalley exchange = {100 * share:.1f} percent")

g_nu, g_mt, g_ml, g_eps = 4, 0.08, 1.6, 16.0
g_n = 0.01
g_e = energy_formula(g_n, g_nu, g_mt, g_ml, COULOMB / g_eps)
print("Germanium, rounded inputs, n = 1e19 cm^-3: valleys", g_nu)
print(f"  mt = {g_mt:.2f}, ml = {g_ml:.1f} m_e; permittivity {g_eps:.0f}")
print(f"  rho = {g_mt/g_ml:.4f}, Phi = {phi_closed(g_mt/g_ml):.4f}")
print(f"  valley factor = {g_nu**(-1/3):.4f}")
print(f"  Fermi energy = {fermi_energy(fermi_k(g_n, g_nu), g_mt, g_ml):.2f} meV")
print(f"  chemical-potential shift = {4 * g_e / 3:.2f} meV")
print(f"  valley-bottom shift = {8 * g_e / 3:.2f} meV")
print("tests ok")
```

Running it gives:

```
Silicon, rounded inputs: valleys 6
mt = 0.19, ml = 0.92 (free-electron masses)
relative permittivity = 12.0
C = e^2/(4 pi eps0 eps) = 120.00 meV nm
rho = mt/ml = 0.2065
density-of-states mass per valley = 0.3214 m_e
rho^(1/6) = 0.7688
sqrt(1-rho) = 0.8908
arcsin(sqrt(1-rho)) = 1.0990 rad
exchange factor Phi = 0.9486
valley factor nu^(-1/3) = 0.5503
product of both factors = 0.5220
Silicon at n = 1e+19 cm^-3:
  kF (geometric mean) = 0.3668 nm^-1
  Fermi energy = 15.95 meV
  exchange energy per electron = -9.97 meV
  chemical-potential shift = -13.29 meV
  occupied-state mean self-energy = -19.93 meV
  valley-bottom shift = -26.58 meV
  Fermi energy plus exchange shift = 2.66 meV
Silicon at n = 1e+20 cm^-3:
  kF (geometric mean) = 0.7902 nm^-1
  Fermi energy = 74.02 meV
  exchange energy per electron = -21.47 meV
  chemical-potential shift = -28.63 meV
  occupied-state mean self-energy = -42.95 meV
  valley-bottom shift = -57.26 meV
  Fermi energy plus exchange shift = 45.39 meV
Checks and details for silicon at 1e20 cm^-3:
  semi-axes Kt, Kl = 0.6076, 1.3369 nm^-1
  energy by direct quadrature = -21.474 meV
  energy by formula = -21.474 meV
  surface self-energy, long-axis tip = -20.96 meV
  surface self-energy, equator = -31.91 meV
  surface mean by quadrature = -28.63 meV
  d(n e_x)/dn by quadrature = -28.63 meV
Intervalley estimate at unit overlap, 1e20 cm^-3, per electron:
  lattice constant input = 0.54 nm
  valley position input = 0.85 (2 pi/a)
  opposite valley = -0.62 meV
  four perpendicular valleys, one image each = -0.18 meV
  sum / intravalley exchange = 3.7 percent
Germanium, rounded inputs, n = 1e19 cm^-3: valleys 4
  mt = 0.08, ml = 1.6 m_e; permittivity 16
  rho = 0.0500, Phi = 0.8377
  valley factor = 0.6300
  Fermi energy = 30.93 meV
  chemical-potential shift = -10.08 meV
  valley-bottom shift = -20.15 meV
tests ok
```
